# Bound and free scattering of a neutron by one carbon nucleus

## Problem

A neutron of mass $m$ and laboratory energy $E=\hbar^2k^2/2m=mv^2/2$ meets one spinless nucleus of mass $M=Am$. The motion is nonrelativistic and there is no absorption. For the free nucleus the centre-of-mass scattering amplitude is $-a$, independent of angle and energy. The energy is assumed low: the relative wave number times $|a|$, and times the range of the force, is much less than 1.

The interaction is represented by the Fermi pseudopotential

$$V=\frac{2\pi\hbar^2}{m}\,b\,\delta(\mathbf r-\mathbf R),$$

where $\mathbf r$ and $\mathbf R$ are the positions of neutron and nucleus. By definition it is used in first Born order, with the same $b$ whether the nucleus is bound or free.

1. Find $b$ and the ratio of the free to the bound cross section.
2. Place the nucleus in the ground state of an isotropic harmonic well of angular frequency $\omega$. Find the total cross section in closed form.
3. Obtain both cross sections of part 1 as limits of this one-oscillator model.
4. Find the cross section per nucleus of a free gas at temperature $T$.
5. Evaluate and compare the results for carbon, and find the epithermal mean free path at the density of graphite.

## Solution

### 1. The coupling constant

For a free nucleus the centre-of-mass motion separates. The relative motion has the reduced mass $\mu=mA/(A+1)$, and its Born amplitude is

$$f=-\frac{\mu}{2\pi\hbar^2}\cdot\frac{2\pi\hbar^2}{m}\,b=-\frac{A}{A+1}\,b .$$

Setting $f=-a$ fixes

$$b=a\left(1+\frac1A\right).$$

For a nucleus held at a fixed point, $m$ replaces $\mu$ and the amplitude is $-b$. Both amplitudes are isotropic, and a total cross section is the same in the laboratory and centre-of-mass frames. Hence

$$\sigma_{\rm bound}=4\pi b^2,\qquad \sigma_{\rm free}=4\pi a^2=\sigma_{\rm bound}\left(\frac{A}{A+1}\right)^2. \tag{1}$$

### 2. One nucleus in a harmonic well

Let $\varepsilon=E/\hbar\omega$. A collision that leaves $n$ quanta in the oscillator requires $n\le\varepsilon$ and gives an outgoing wave number $k'$ with $k'/k=\sqrt{1-n/\varepsilon}$. With $\mathbf q=\mathbf k-\mathbf k'$, the golden rule gives

$$\frac{d\sigma_n}{d\Omega}=b^2\,\frac{k'}{k}\,p_n,$$

where $p_n$ is the sum of $|\langle\text{final}|e^{i\mathbf q\cdot\mathbf R}|0\rangle|^2$ over the states of level $n$.

Take the $Z$ axis along $\mathbf q$, so that the two transverse motions stay in their ground states. In ladder operators $Z=\sqrt{\hbar/2M\omega}\,(\hat c+\hat c^\dagger)$. The state $e^{iqZ}|0\rangle$ is therefore a coherent state, with Poisson weights

$$p_n(y)=e^{-y}\frac{y^n}{n!},\qquad y=\frac{\hbar q^2}{2M\omega}.$$

At scattering angle $\theta$,

$$y=\frac{2\varepsilon-n-2\sqrt{\varepsilon(\varepsilon-n)}\cos\theta}{A},$$

so $y$ runs between

$$y_\pm=\frac{\left(\sqrt\varepsilon\pm\sqrt{\varepsilon-n}\right)^2}{A}.$$

Changing variable from $\theta$ to $y$ gives $(k'/k)\,d\Omega=(\pi A/\varepsilon)\,dy$, and

$$\sigma_n=\sigma_{\rm bound}\frac{A}{4\varepsilon}\int_{y_-}^{y_+}p_n(y)\,dy. \tag{2}$$

Define $Q_n(y)=e^{-y}\sum_{j=0}^{n}y^j/j!$. Its derivative is $-p_n(y)$, so the total cross section is the finite sum

$$\sigma_{\rm osc}=\sigma_{\rm bound}\frac{A}{4\varepsilon}\sum_{0\le n\le\varepsilon}\left[Q_n(y_-)-Q_n(y_+)\right]. \tag{3}$$

### 3. The two limits

**Slow neutron.** For $\varepsilon<1$ the sum has the single elastic term, with $y_-=0$ and $y_+=4\varepsilon/A$:

$$\sigma_{\rm osc}=\sigma_{\rm bound}\,\frac{1-e^{-4\varepsilon/A}}{4\varepsilon/A}.$$

This tends to $\sigma_{\rm bound}$ as $\varepsilon\to0$.

**Weak binding.** Let $\varepsilon\to\infty$ by lowering $\omega$ at fixed $E$, which preserves the low-energy premise. The condition $y_-\le y\le y_+$ is equivalent to

$$n\le\varepsilon-\left(\sqrt{Ay}-\sqrt\varepsilon\right)^2=2\sqrt{A\varepsilon y}-Ay .$$

Sum (2) over $n$, exchange sum and integral, and put $y=\varepsilon s$:

$$\sigma_{\rm osc}=\sigma_{\rm bound}\,\frac{A}{4}\int_0^{4/A}\mathrm{Prob}\left[\frac n\varepsilon\le2\sqrt{As}-As\right]ds .$$

Here $n$ is a Poisson variable of mean $\varepsilon s$. The mean energy transfer at fixed $q$, taken with the weights $p_n$, is thus $\hbar\omega y=\hbar^2q^2/2M$, the recoil energy of a free nucleus.

The ratio $n/\varepsilon$ has mean $s$ and variance $s/\varepsilon$. By Chebyshev's inequality the probability tends to 1 where $s<2\sqrt{As}-As$, that is, for

$$s<s_0=A\left(\frac{2}{A+1}\right)^2,$$

and to 0 for $s>s_0$. The integrand is bounded by 1, so dominated convergence gives

$$\sigma_{\rm osc}\to\sigma_{\rm bound}\,\frac{A}{4}\,s_0=\sigma_{\rm bound}\left(\frac{A}{A+1}\right)^2=\sigma_{\rm free}.$$

The level sum, which contains no reduced mass, reproduces the general relation (1).

### 4. The free gas

Let independent nuclei of number density $N$ have a Maxwell distribution of velocities $\mathbf w$. A neutron collides at the rate $N\sigma_{\rm free}\langle|\mathbf v-\mathbf w|\rangle$. Define $\sigma_{\rm gas}$ by equating this rate to $Nv\sigma_{\rm gas}$.

Measure speeds in units of $w_T=\sqrt{2k_BT/M}$:

$$u=\frac{w}{w_T},\qquad x=\frac{v}{w_T},\qquad x^2=\frac{AE}{k_BT}.$$

The distribution of $u$ is $(4/\sqrt\pi)\,u^2e^{-u^2}$. With $\eta$ the cosine of the angle between the velocities, the direction average of the relative speed is

$$\frac{1}{2}\int_{-1}^{1}\sqrt{x^2+u^2-2xu\eta}\;d\eta=\begin{cases}x+u^2/3x,&u<x,\\ u+x^2/3u,&u>x.\end{cases}$$

Integration by parts gives the two ranges as

$$\int_0^x\left(x+\frac{u^2}{3x}\right)u^2e^{-u^2}du=\frac{\sqrt\pi}{4}\left(x+\frac1{2x}\right)\operatorname{erf}x-\left(\frac{1}{4}+\frac{2x^2}{3}\right)e^{-x^2},$$

$$\int_x^\infty\left(u+\frac{x^2}{3u}\right)u^2e^{-u^2}du=\left(\frac{1}{2}+\frac{2x^2}{3}\right)e^{-x^2}.$$

Adding them and multiplying by $4/(x\sqrt\pi)$ yields

$$\sigma_{\rm gas}=\sigma_{\rm free}\left[\left(1+\frac1{2x^2}\right)\operatorname{erf}x+\frac{e^{-x^2}}{x\sqrt\pi}\right]. \tag{4}$$

For small $x$ the bracket is $\dfrac{2}{x\sqrt\pi}\left(1+\dfrac{x^2}{3}+\dots\right)$, so

$$\sigma_{\rm gas}\simeq\sigma_{\rm free}\,\frac{\bar w}{v},\qquad \bar w=\sqrt{\frac{8k_BT}{\pi M}} .$$

This is a $1/v$ law: the mean speed $\bar w$ of the nuclei sets a collision rate that stays finite as $v\to0$. For large $x$,

$$\sigma_{\rm gas}\simeq\sigma_{\rm free}\left(1+\frac{k_BT}{2AE}\right). \tag{5}$$

### 5. Numbers for carbon

Take a nuclear mass of 12 amu, so that $A$ = 11.90. Assume a free scattering length $a$ = 6 fm and an oscillator quantum $\hbar\omega$ = 0.1 eV. The cross sections and path lengths below belong to the model with these assumed parameters.

Part 1 gives $b$ = 6.504 fm. In barns (1 barn = 100 fm²), $\sigma_{\rm bound}$ = 5.3164 and $\sigma_{\rm free}$ = 4.5239, so $\sigma_{\rm free}/\sigma_{\rm bound}$ = 0.8509.

In the oscillator ground state each velocity component is Gaussian with variance $\hbar\omega/2M$. In the gas the variance is $k_BT/M$. The gas with the same velocity distribution as the oscillator therefore has the temperature $T^*=\hbar\omega/2k_B$ = 580 K. The table compares (3) with (4) at $T^*$ and at 300 K.

| $\varepsilon$ | $E$ (eV) | $\sigma_{\rm osc}$ (barn) | $\sigma_{\rm gas}$ at $T^*$ (barn) | $\sigma_{\rm gas}$ at 300 K (barn) |
|---|---|---|---|---|
| 0.01 | 0.001 | 5.3074 | 11.2758 | 8.6293 |
| 0.5 | 0.05 | 4.8935 | 4.7140 | 4.6222 |
| 2 | 0.2 | 4.5586 | 4.5714 | 4.5485 |
| 10 | 1 | 4.5334 | 4.5334 | 4.5288 |
| 40 | 4 | 4.5263 | 4.5263 | 4.5251 |

At the highest energy $ka$ = 0.0026, consistent with the low-energy premise.

In the first row the oscillator is within one per cent of $\sigma_{\rm bound}$, while both gas values exceed $\sigma_{\rm bound}$. In the last two rows, the epithermal ones, the oscillator and the gas at $T^*$ agree to within 0.01 per cent. At 1 eV the oscillator exceeds $\sigma_{\rm free}$ by 0.21 per cent. Equation (5) at $T^*$ gives the relative excess $1/(4\varepsilon A)$, which is 0.21 per cent.

For the density of graphite, use the compiled lattice constants $a_{\rm gr}$ = 2.461 Å (Wikipedia) and $c_{\rm gr}$ = 6.7076 Å (Lebedeva 2016). The hexagonal cell of AB stacking holds two layers of two atoms each, so

$$N=\frac{8}{\sqrt3\,a_{\rm gr}^2c_{\rm gr}},$$

which is 1.14 × 10²³ cm⁻³. Take the nuclei at this density to scatter independently, with no interference between sites. The mean free path at 1 eV is then $1/(N\sigma_{\rm osc})$ = 1.940 cm. The free cross section gives 1.944 cm, within one per cent of this, whereas the bound cross section gives the shorter path 1.654 cm.